# High Synergy Does Not Prove Self-Limited Atomic Layer Etching: a numerical check

```python
# RESULT UNDER TEST: high synergy S = 1-(alpha+beta)/E does not prove that ion-step
# removal is self-limited. The excess X = E-alpha-beta obeys a chlorine balance,
#   X = (1-eps)*(A + B + integral of F - a - b)/(s*n),
# bounded for a finite reservoir and unbounded for sustained supply F.
# a, b : chlorine in surface and subsurface pools (atoms/nm^2); A, B : after dose
# kappa, mu : rates of product release and of transport to the surface (1/s)
# s : Cl atoms per removed Si; n : Si density (1/nm^3); J : ion flux (1/nm^2/s)
# Ys, Yr : Si removed per ion from bare and from fully chlorinated surface
# eps = Ys/Yr; alpha, beta : dose-only and ion-only removal; E : removal per cycle
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

lattice_nm = const.physical_constants["lattice parameter of silicon"][0] * 1e9
n = 8 / lattice_nm**3
J, Yr, Ys, s = 10.0, 0.5, 0.005, 2.0
A, B, mu = 10.0, 20.0, 0.2
kappa = s * J * Yr / A
eps = Ys / Yr
dose_time, spontaneous_rate = 10.0, 1e-4
alpha = dose_time * spontaneous_rate
temperature, pressure_torr, uptake = 300.0, 1e-6, 0.2
pressure = pressure_torr * const.torr
mass_cl2 = 2 * 35.45 * const.atomic_mass
molecule_flux = pressure / np.sqrt(2*np.pi*mass_cl2*const.k*temperature) * 1e-18
atom_flux = 2 * molecule_flux
F = uptake * atom_flux
sputter_rate = Ys * J / n
assert mu * B < kappa * A and F < kappa * A


def ion_step(times, supply, a0=A, b0=B, bare_yield=Ys, blocking=False,
             depth=None, lost=0.0):
    """Integrate the kinetics; return removal in nm and both pools."""
    def rhs(t, y):
        a, b, _ = y
        velocity = (kappa*a/s + bare_yield*J*(1 - a/A)) / n
        feed = supply(t) * ((1 - a/A) if blocking else 1.0)
        lift = mu + (velocity/depth if depth else 0.0)
        return [lift*b - kappa*a/(1 - lost), feed - lift*b, velocity]
    sol = solve_ivp(rhs, (0, times[-1]), [a0, b0, 0.0], t_eval=times,
                    method="LSODA", rtol=1e-10, atol=1e-12)
    assert sol.success
    return sol.y[2], sol.y[0], sol.y[1]


def pools(t, feed):
    """Closed-form pools for constant supply."""
    c = (mu*B - feed) / (kappa - mu)
    a = feed/kappa + c*np.exp(-mu*t) + (A - feed/kappa - c)*np.exp(-kappa*t)
    b = feed/mu + (B - feed/mu)*np.exp(-mu*t)
    return a, b


def excess_formula(t, feed):
    a, b = pools(t, feed)
    return (1 - eps) * (A + B + feed*t - a - b) / (s*n)


def synergy(h, beta):
    return 1 - (alpha + beta) / (alpha + h)


def none(t):
    return 0.0


def steady(t):
    return F


times = np.array([1.0, 5.0, 30.0, 150.0, 300.0, 3000.0])
beta, _, _ = ion_step(times, none, 0.0, 0.0)
sealed, a_s, b_s = ion_step(times, none)
leaky, a_l, b_l = ion_step(times, steady)
for h, a, b, feed in ((sealed, a_s, b_s, 0.0), (leaky, a_l, b_l, F)):
    a_exact, b_exact = pools(times, feed)
    assert np.allclose(a, a_exact, atol=1e-6)
    assert np.allclose(b, b_exact, atol=1e-6)
    assert np.allclose(h - beta, excess_formula(times, feed), atol=1e-6)
# The surface pool must stay within its capacity for the sputter term to make sense.
fine = np.linspace(0, 100, 2001)
for feed in (none, steady):
    _, a_path, _ = ion_step(fine, feed)
    assert a_path.max() <= A + 1e-8 and a_path.min() >= -1e-8

S_sealed, S_leaky = synergy(sealed, beta), synergy(leaky, beta)
limit = (1 - eps) * (A + B) / (s*n)
excess_rate = (1 - eps) * F / (s*n)
S_infinity = (1 - eps)*F / ((1 - eps)*F + s*Ys*J)
assert abs(sealed[-1] - beta[-1] - limit) < 1e-6
assert np.all(S_leaky[[2, 4, 5]] > S_sealed[[2, 4, 5]])
assert S_sealed[2] > 0.85 and S_leaky[2] > 0.85
far = np.array([1e5, 1e6])
far_beta = ion_step(far, none, 0.0, 0.0)[0]
far_sealed = ion_step(far, none)[0]
far_leaky = ion_step(far, steady)[0]
assert synergy(far_sealed, far_beta)[-1] < 1e-2
assert abs(synergy(far_leaky, far_beta)[-1] - S_infinity) < 1e-4

# For a constant supply, removal at two long ion times gives F once s, n, eps
# and the bare sputter rate are known.
slope = (leaky[4] - leaky[3]) / (times[4] - times[3])
sealed_slope = (sealed[4] - sealed[3]) / (times[4] - times[3])
F_recovered = s*n*(slope - sputter_rate) / (1 - eps)
assert abs(F_recovered/F - 1) < 1e-5
assert abs(sealed_slope/sputter_rate - 1) < 1e-5

# An ion-only control with the supply still present exposes the leak.
dirty_beta = ion_step(times, steady, 0.0, 0.0)[0]
S_dirty = synergy(leaky, dirty_beta)
assert abs(leaky[-1] - dirty_beta[-1] - limit) < 1e-6
far_dirty = ion_step(far, steady, 0.0, 0.0)[0]
assert synergy(far_leaky, far_dirty)[-1] < 1e-3

# Without sputtering synergy is high in both processes.
zero_sealed = ion_step(times, none, bare_yield=0.0)[0]
zero_leaky = ion_step(times, steady, bare_yield=0.0)[0]
zero_beta = ion_step(times, none, 0.0, 0.0, bare_yield=0.0)[0]
S_zero_sealed = synergy(zero_sealed, zero_beta)[4]
S_zero_leaky = synergy(zero_leaky, zero_beta)[4]
assert min(S_zero_sealed, S_zero_leaky) > 0.99

# Decaying supplies: the time integral, not the initial supply, decides.
tau = 30.0
far_log = ion_step(far, lambda t: F/(1 + t/tau))[0]
log_excess = far_log - far_beta
decade_growth = log_excess[1] - log_excess[0]
decade_formula = (1 - eps)*F*tau*np.log(10)/(s*n)
assert abs(decade_growth/decade_formula - 1) < 1e-2
S_log = synergy(far_log, far_beta)[-1]
assert S_log < 1e-2
pumped = ion_step(times, lambda t: F*np.exp(-t/tau))[0]
pumped_excess = pumped[-1] - beta[-1]
pumped_limit = (1 - eps)*(A + B + F*tau)/(s*n)
assert abs(pumped_excess/pumped_limit - 1) < 1e-5


def depth_model(feed, end_times):
    """Depth-resolved chlorine: diffusion, recession and saturating reaction."""
    cells, dz, diffusion = 30, 0.1, 0.1
    z = (np.arange(cells) + 0.5)*dz
    source = np.exp(-((z - 1.0)/0.4)**2)
    source *= feed/(source.sum()*dz)
    initial = np.exp(-z/0.8)
    initial *= B/(initial.sum()*dz)

    def rhs(t, y):
        a, c = y[0], y[1:-1]
        reaction = kappa*a/(1 + a/A)
        velocity = reaction/(s*n)
        upward = np.zeros(cells + 1)
        upward[0] = (diffusion/dz + velocity)*c[0] - 0.1*a
        upward[1:-1] = diffusion*(c[1:] - c[:-1])/dz + velocity*c[1:]
        dc = source + (upward[1:] - upward[:-1])/dz
        return np.r_[upward[0] - reaction, dc, velocity]
    sol = solve_ivp(rhs, (0, end_times[-1]), np.r_[A, initial, 0.0],
                    t_eval=end_times, method="LSODA", rtol=1e-8, atol=1e-10)
    assert sol.success
    return sol.y[-1]


depth_times = np.array([2000.0, 3000.0])
depth_sealed = depth_model(0.0, depth_times)
depth_leaky = depth_model(F, depth_times)
depth_slope = (depth_leaky[1] - depth_leaky[0])/1000.0
assert abs(depth_sealed[-1]*s*n/(A + B) - 1) < 1e-4
assert abs(depth_slope*s*n/F - 1) < 1e-4

# Effects left out of the two-pool formula, sized for this example.
variants = {
    "site blocking": dict(blocking=True),
    "recession, 1 nm reservoir": dict(depth=1.0),
    "20% Cl lost without Si": dict(lost=0.2),
    "all three": dict(blocking=True, depth=1.0, lost=0.2),
}
variant_results = {}
for name, options in variants.items():
    h = ion_step(times, steady, **options)[0]
    rate = (h[5] - h[4])/(times[5] - times[4]) - sputter_rate
    variant_results[name] = (alpha + h[2], rate, synergy(h, beta)[4])
    assert rate > 0 and variant_results[name][2] > 0.8
ion_energy, argon_torr, emissivity = 40.0, 5e-3, 0.7
chlorine_ion_supply = 2*J*pressure_torr/argon_torr
assert chlorine_ion_supply < 0.02*F
heat = ion_energy*const.e*J*1e18
heating = heat/(4*emissivity*const.Stefan_Boltzmann*temperature**3)
extra_spontaneous = spontaneous_rate*times[2]

print(f"Si density n = {n:.2f} nm^-3; Cl per Si s = {s:.0f}")
print(f"Ion energy = {ion_energy:.0f} eV; flux J = {J:.1f} nm^-2 s^-1")
print(f"Yields per ion: chlorinated Yr = {Yr:.3f}, bare Ys = {Ys:.3f}")
print(f"Yield ratio eps = {eps:.4f}")
print(f"Pools after dose: A = {A:.1f}, B = {B:.1f} nm^-2")
print(f"Rates: kappa = {kappa:.3f}, mu = {mu:.3f} s^-1")
print(f"Dose: {dose_time:.0f} s at {spontaneous_rate:.1e} nm/s")
print(f"Dose-only removal alpha = {alpha:.4f} nm")
print(f"Residual Cl2 = {pressure_torr:.1e} Torr at {temperature:.0f} K")
print(f"Arriving Cl atoms = {atom_flux:.3f} nm^-2 s^-1")
print(f"Uptake probability = {uptake:.2f}; supply F = {F:.4f} nm^-2 s^-1")
print(f"Bare sputter rate = {sputter_rate:.6f} nm/s")
print(f"Steady leaking pools: a = {F/kappa:.3f}, b = {F/mu:.3f} nm^-2")
for i in (2, 4, 5):
    print(f"t = {times[i]:.0f} s: ion-only beta = {beta[i]:.4f} nm")
    print(f"  sealed: E = {alpha+sealed[i]:.4f} nm, S = {100*S_sealed[i]:.2f} %")
    print(f"  leaking: E = {alpha+leaky[i]:.4f} nm, S = {100*S_leaky[i]:.2f} %")
    print(f"  leaking, contaminated control: S = {100*S_dirty[i]:.2f} %")
    print(f"  contaminated ion-only removal = {dirty_beta[i]:.4f} nm")
print(f"Sealed excess limit = {limit:.4f} nm = {10*limit:.3f} angstrom")
print(f"Leaking excess rate = {excess_rate:.6f} nm/s")
print(f"Leaking long-time synergy = {100*S_infinity:.2f} %")
print(f"Slope 150-300 s: sealed {sealed_slope:.6f}, leaking {slope:.6f} nm/s")
print(f"Supply recovered from slope = {F_recovered:.4f} nm^-2 s^-1")
print(f"No sputtering, 300 s: sealed S = {100*S_zero_sealed:.2f} %")
print(f"No sputtering, 300 s: leaking S = {100*S_zero_leaky:.2f} %")
print(f"Supply decay time = {tau:.0f} s")
print(f"Exponential decay: final excess = {pumped_excess:.4f} nm")
print(f"1/t decay: excess growth 1e5 to 1e6 s = {decade_growth:.4f} nm")
print(f"1/t decay: S at 1e6 s = {100*S_log:.3f} %")
print(f"Depth model: sealed final removal = {depth_sealed[-1]:.4f} nm")
print(f"Depth model: leaking late rate = {depth_slope:.6f} nm/s")
print("Variants: E at 30 s (nm), late excess rate (nm/s), S at 300 s (%)")
for name, (removed, rate, value) in variant_results.items():
    print(f"  {name}: {removed:.4f}, {rate:.6f}, {100*value:.2f}")
print(f"Argon pressure = {argon_torr:.1e} Torr")
print(f"Cl supplied as ions, if ionised as readily as Ar = {chlorine_ion_supply:.4f} nm^-2 s^-1")
print(f"Spontaneous etch in 30 s ion step, at dose rate = {extra_spontaneous:.4f} nm")
print(f"Ion heat = {heat/10:.2f} mW/cm^2; emissivity = {emissivity:.1f}")
print(f"Steady-state radiation-only heating, linearised = {heating:.1f} K")
print("ALL CHECKS PASSED")
```

Printed output:

```
Si density n = 49.94 nm^-3; Cl per Si s = 2
Ion energy = 40 eV; flux J = 10.0 nm^-2 s^-1
Yields per ion: chlorinated Yr = 0.500, bare Ys = 0.005
Yield ratio eps = 0.0100
Pools after dose: A = 10.0, B = 20.0 nm^-2
Rates: kappa = 1.000, mu = 0.200 s^-1
Dose: 10 s at 1.0e-04 nm/s
Dose-only removal alpha = 0.0010 nm
Residual Cl2 = 1.0e-06 Torr at 300 K
Arriving Cl atoms = 4.817 nm^-2 s^-1
Uptake probability = 0.20; supply F = 0.9634 nm^-2 s^-1
Bare sputter rate = 0.001001 nm/s
Steady leaking pools: a = 0.963, b = 4.817 nm^-2
t = 30 s: ion-only beta = 0.0300 nm
  sealed: E = 0.3278 nm, S = 90.53 %
  leaking: E = 0.5571 nm, S = 94.43 %
  leaking, contaminated control: S = 53.26 %
  contaminated ion-only removal = 0.2594 nm
t = 300 s: ion-only beta = 0.3004 nm
  sealed: E = 0.5987 nm, S = 49.67 %
  leaking: E = 3.4063 nm, S = 91.15 %
  leaking, contaminated control: S = 8.73 %
  contaminated ion-only removal = 3.1079 nm
t = 3000 s: ion-only beta = 3.0036 nm
  sealed: E = 3.3020 nm, S = 9.01 %
  leaking: E = 31.8933 nm, S = 90.58 %
  leaking, contaminated control: S = 0.93 %
  contaminated ion-only removal = 31.5950 nm
Sealed excess limit = 0.2974 nm = 2.974 angstrom
Leaking excess rate = 0.009550 nm/s
Leaking long-time synergy = 90.51 %
Slope 150-300 s: sealed 0.001001, leaking 0.010551 nm/s
Supply recovered from slope = 0.9634 nm^-2 s^-1
No sputtering, 300 s: sealed S = 99.67 %
No sputtering, 300 s: leaking S = 99.97 %
Supply decay time = 30 s
Exponential decay: final excess = 0.5838 nm
1/t decay: excess growth 1e5 to 1e6 s = 0.6596 nm
1/t decay: S at 1e6 s = 0.327 %
Depth model: sealed final removal = 0.3004 nm
Depth model: leaking late rate = 0.009646 nm/s
Variants: E at 30 s (nm), late excess rate (nm/s), S at 300 s (%)
  site blocking: 0.5157, 0.008710, 90.40
  recession, 1 nm reservoir: 0.5598, 0.009550, 91.16
  20% Cl lost without Si: 0.4534, 0.007640, 89.19
  all three: 0.4277, 0.007093, 88.47
Argon pressure = 5.0e-03 Torr
Cl supplied as ions, if ionised as readily as Ar = 0.0040 nm^-2 s^-1
Spontaneous etch in 30 s ion step, at dose rate = 0.0030 nm
Ion heat = 6.41 mW/cm^2; emissivity = 0.7
Steady-state radiation-only heating, linearised = 14.9 K
ALL CHECKS PASSED
```
